# Acoustic-Phonon Mobility of an Ultrathin Film with One Occupied Subband: a program that tests the result

```python
"""
Result under test: acoustic-deformation mobility in the lowest hard-wall subband,
    mu = 2 e hbar^3 rho c^2 L / (3 m^2 D^2 k T),
which rests on integral psi^4 dz = 3/(2L), psi = sqrt(2/L) sin(pi z/L).
L: film thickness, m: electron mass, D: deformation potential,
rho: mass density, c: longitudinal sound speed, T: temperature.
All internal quantities are in SI units. Material inputs are rough values
typical of Ga2O3; roughness and sheet density are chosen model inputs.
"""
import numpy as np
from scipy.constants import hbar, e, k as k_B, m_e, epsilon_0
from scipy.linalg import eigh_tridiagonal

nm = 1e-9
L0, T = 3 * nm, 300.0
mass, rho, c_sound, D = 0.28 * m_e, 5900.0, 6800.0, 7.0 * e
kT = k_B * T
phonon_energy, eps_inf, eps_static = 0.044 * e, 3.6, 10.0
sheet_density, barrier, gap = 1e16, 2.5 * e, 4.8 * e
rough_height, rough_length = 0.2 * nm, 2.0 * nm


def acoustic_rate(L):
    return 3 * mass * D**2 * kT / (2 * hbar**3 * rho * c_sound**2 * L)


def acoustic_mobility(L):
    return e / (mass * acoustic_rate(L))


def midpoints(upper, count):
    return (np.arange(count) + 0.5) * upper / count


def density(z, L, level=1):
    return 2 / L * np.sin(level * np.pi * z / L) ** 2


def form_factor_squared(qz, L, count=600):
    z = midpoints(L, count)
    amplitude = np.exp(1j * np.outer(qz, z)) @ density(z, L) * L / count
    return np.abs(amplitude) ** 2


# Envelope integrals by quadrature
z = midpoints(L0, 2000)
dz = L0 / len(z)
quartic = np.sum(density(z, L0) ** 2) * dz
cross = np.sum(density(z, L0) * density(z, L0, 2)) * dz
quartic_second = np.sum(density(z, L0, 2) ** 2) * dz
assert abs(quartic * L0 - 1.5) < 1e-9
assert abs(cross * L0 - 1.0) < 1e-9
assert abs(quartic_second * L0 - 1.5) < 1e-9
parabola = z * (L0 - z)
parabola = parabola / np.sqrt(np.sum(parabola**2) * dz)
parabola_coefficient = np.sum(parabola**4) * dz * L0

# Fourier route to the same integral, and the typical phonon wavevector
dq = 0.01 / nm
qz = (np.arange(-2500, 2500) + 0.5) * dq
I2 = form_factor_squared(qz, L0)
parseval = np.sum(I2) * dq / (2 * np.pi)
q_rms = np.sqrt(np.sum(qz**2 * I2) / np.sum(I2))
assert abs(parseval / quartic - 1) < 1e-3
# The q^-4 tail beyond the finite wavevector window limits this accuracy.
assert abs(q_rms * np.sqrt(3) * L0 / (2 * np.pi) - 1) < 5e-3


def golden_rule_sum(L):
    """Momentum relaxation rate from discrete phonons in a finite box."""
    side, height = 400 * nm, 30 * nm
    energy = 1.5 * kT
    k0 = np.sqrt(2 * mass * energy) / hbar
    step = 2 * np.pi / side
    half = int(2.5 * k0 / step)
    # A half-integer grid avoids the uniform translation mode.
    Q = (np.arange(-half, half) + 0.5) * step
    Qx, Qy = np.meshgrid(Q, Q, indexing="ij")
    kx, ky = k0 + Qx, Qy
    final = hbar**2 * (kx**2 + ky**2) / (2 * mass)
    width = 0.05 * energy
    shell = np.abs(final - energy) < 6 * width
    kx, ky, final = kx[shell], ky[shell], final[shell]
    Q2 = Qx[shell] ** 2 + Qy[shell] ** 2
    delta = np.exp(-(((final - energy) / width) ** 2) / 2)
    delta /= width * np.sqrt(2 * np.pi)
    turn = 1 - kx / np.hypot(kx, ky)
    modes = 2 * np.pi / height * np.arange(-80, 81)
    overlap = form_factor_squared(modes, L)
    q = np.sqrt(Q2[:, None] + modes[None, :] ** 2)
    omega = c_sound * q
    occupation = 1 / np.expm1(hbar * omega / kT)
    coupling = D**2 * hbar * q**2 / (2 * rho * side**2 * height * omega)
    strength = (coupling * (2 * occupation + 1)) @ overlap
    return 2 * np.pi / hbar * np.sum(strength * turn * delta)


test_L = np.array([3.0, 6.0, 12.0]) * nm
sum_rates = np.array([golden_rule_sum(L) for L in test_L])
sum_ratio = sum_rates / acoustic_rate(test_L)
# For occupation N, 2N+1 exceeds its equipartition value 2kT/(phonon energy)
# by a relative amount of about (phonon energy/kT)^2/12.
assert np.all(np.abs(sum_ratio - 1) < 0.01)
exponent = np.polyfit(np.log(test_L), -np.log(sum_rates), 1)[0]
assert abs(exponent - 1) < 0.01

# Boltzmann conductivity divided by carrier density, at two Fermi levels
tau = 1 / acoustic_rate(L0)
x = midpoints(50.0, 50000)
dx = x[1] - x[0]
for fermi in (-3.0, 5.0):
    f = 1 / (np.exp(x - fermi) + 1)
    states = mass / (np.pi * hbar**2)
    carriers = states * kT * np.sum(f) * dx
    velocity2_half = x * kT / mass
    sigma = e**2 * states * tau * np.sum(velocity2_half * f * (1 - f)) * dx
    assert abs(sigma / (e * carriers) / acoustic_mobility(L0) - 1) < 1e-4


def subband_energy(L):
    return (hbar * np.pi / L) ** 2 / (2 * mass)


def many_subband_ratio(L):
    """Nondegenerate mobility with all subbands, over the linear law."""
    e1 = subband_energy(L) / kT
    energy = midpoints(25.0, 40000)
    step = energy[1] - energy[0]
    levels = e1 * (np.arange(1, int(np.sqrt(25 / e1 + 1)) + 1) ** 2 - 1)
    open_count = np.searchsorted(levels, energy, side="right")
    kinetic = sum(np.maximum(energy - level, 0) for level in levels)
    relative_tau = 1.5 / (open_count + 0.5)
    top = np.sum(kinetic * relative_tau * np.exp(-energy)) * step
    return top / np.sum(np.exp(-levels))


bulk_mobility = (2 * np.sqrt(2 * np.pi) * e * hbar**4 * rho * c_sound**2
                 / (3 * mass**2.5 * kT**1.5 * D**2))
thick = 200 * nm
thick_mobility = acoustic_mobility(thick) * many_subband_ratio(thick)
assert abs(thick_mobility / bulk_mobility - 1) < 0.03


def ground_state(L, potential=None, pad=0.0, count=2800):
    """Finite-difference ground energy and integral of psi^4."""
    total = L + 2 * pad
    h = total / count
    position = np.arange(1, count) * h - pad
    V = np.zeros(count - 1) if potential is None else potential(position)
    hop = hbar**2 / (2 * mass * h**2)
    # Energies in eV keep the eigenvalue solver well scaled.
    value, vector = eigh_tridiagonal(
        (2 * hop + V) / e, np.full(count - 2, -hop / e),
        select="i", select_range=(0, 0))
    psi2 = vector[:, 0] ** 2 / h
    return value[0] * e, np.sum(psi2**2) * h


E1 = subband_energy(L0)
E_fd, quartic_fd = ground_state(L0)
assert abs(E_fd / E1 - 1) < 1e-4
assert abs(quartic_fd * L0 / 1.5 - 1) < 1e-4
shift = 0.01 * nm
slope_fd = (ground_state(L0 + shift)[0]
            - ground_state(L0 - shift)[0]) / (2 * shift)
assert abs(slope_fd / (-2 * E1 / L0) - 1) < 1e-3


def wall_potential(position):
    distance = np.round((np.abs(position - L0 / 2) - L0 / 2) / nm, 8)
    return barrier * np.heaviside(distance, 0.5)


E_soft, quartic_soft = ground_state(L0, wall_potential, pad=2 * nm)
decay = hbar / np.sqrt(2 * mass * (barrier - E_soft))
L_soft = L0 + 2 * decay
assert abs(quartic_soft * L_soft / 1.5 - 1) < 0.02
soft_ratio = quartic / quartic_soft
gate_field = e * sheet_density / (epsilon_0 * eps_static)
quartic_field = ground_state(L0, lambda s: e * gate_field * s)[1]

# Thermal averages for elastic scattering with a wavevector-dependent weight
x_th = midpoints(20.0, 400)
thermal = x_th * np.exp(-x_th)
thermal /= thermal.sum()
theta = midpoints(np.pi, 400)


def mobility_factor(weight):
    k_th = np.sqrt(2 * mass * kT * x_th) / hbar
    Q = 2 * k_th[:, None] * np.sin(theta / 2)[None, :]
    rate = np.mean((1 - np.cos(theta)) * weight(Q), axis=1)
    return np.sum(thermal / rate)


def coulomb_overlap(Q, L, count=200):
    s = midpoints(L, count)
    p = density(s, L) * L / count
    return p @ np.exp(-Q * np.abs(s[:, None] - s[None, :])) @ p


# Static screening of the deformation potential, with the electron response
# taken at its long-wavelength value for every Q
states_kT = mass * kT / (np.pi * hbar**2)
compressibility = states_kT / kT * (1 - np.exp(-sheet_density / states_kT))
q_screen = e**2 * compressibility / (2 * epsilon_0 * eps_static)
Q_table = np.linspace(0, 4.5 / nm, 90)
H_table = np.array([coulomb_overlap(Q, L0) for Q in Q_table])
screen_ratio = mobility_factor(
    lambda Q: (Q / (Q + q_screen * np.interp(Q, Q_table, H_table))) ** 2)

# Inelasticity, keeping only the out-of-plane phonon momentum
y = hbar * c_sound * np.abs(qz) / kT
N_y = 1 / np.expm1(y)
allowed = x_th[:, None] > y[None, :]
relative_rate = (y / 2 * (N_y + (N_y + 1) * allowed)) @ I2 / I2.sum()
inelastic_ratio = np.sum(thermal / relative_rate)

# Polar optical absorption at the subband bottom
Q_polar = np.sqrt(2 * mass * phonon_energy) / hbar
polar_direct = np.sum(I2 / (Q_polar**2 + qz**2)) * dq / (2 * np.pi)
polar_overlap = coulomb_overlap(Q_polar, L0) / (2 * Q_polar)
assert abs(polar_direct / polar_overlap - 1) < 2e-3


def polar_mobility(L):
    strength = (e**2 * phonon_energy / (2 * epsilon_0)
                * (1 / eps_inf - 1 / eps_static))
    N = 1 / np.expm1(phonon_energy / kT)
    rate = (mass / hbar**3 * strength * N
            * coulomb_overlap(Q_polar, L) / (2 * Q_polar))
    return e / (mass * rate)


rough_factor = mobility_factor(lambda Q: np.exp(-(Q * rough_length) ** 2 / 4))


def roughness_mobility(L):
    force = 2 * subband_energy(L) / L
    spectrum = np.pi * (rough_height * rough_length) ** 2
    rate = mass / hbar**3 * force**2 * spectrum
    return e / (mass * rate) * rough_factor


spacing = 3 * E1
L_five = np.pi * hbar * np.sqrt(3 / (2 * mass * 5 * kT))
mass_rise = 1 + 2 * E1 / gap
print(f"Thickness L = {L0/nm:.1f} nm; temperature = {T:.0f} K")
print(f"Mass = {mass/m_e:.2f} m_e; deformation potential = {D/e:.1f} eV")
print(f"Density = {rho/1000:.1f} g/cm3; sound speed = {c_sound/1000:.1f} km/s")
print(f"Thermal energy kT = {1000*kT/e:.2f} meV")
print(f"Integral psi^4, quadrature = {quartic*nm:.5f} 1/nm")
print(f"Integral psi^4, Fourier route = {parseval*nm:.5f} 1/nm")
print(f"L times integral psi^4: sine {quartic*L0:.4f}, "
      f"parabola {parabola_coefficient:.4f}")
print(f"L times cross integral, subbands 1 and 2 = {cross*L0:.4f}")
print(f"Acoustic scattering time = {tau*1e12:.3f} ps")
print(f"Acoustic mobility = {acoustic_mobility(L0)*1e4:.0f} cm2/Vs")
print(f"Acoustic mobility per thickness = "
      f"{acoustic_mobility(L0)*1e4/(L0/nm):.0f} cm2/Vs per nm")
for L, ratio in zip(test_L, sum_ratio):
    print(f"Phonon sum / formula rate at {L/nm:.0f} nm = {ratio:.4f}")
print(f"Thickness exponent from phonon sums = {exponent:.4f}")
print(f"Bulk acoustic mobility = {bulk_mobility*1e4:.0f} cm2/Vs")
print(f"All-subband mobility at {thick/nm:.0f} nm = "
      f"{thick_mobility*1e4:.0f} cm2/Vs")
print(f"Subband energy E1 = {E1/e:.3f} eV; E2-E1 = {spacing/e:.3f} eV")
print(f"Population ratio of subbands 2 and 1 = {np.exp(-spacing/kT):.1e}")
print(f"Thickness where E2-E1 = 5 kT: {L_five/nm:.2f} nm")
print(f"Rms out-of-plane wavevector = {q_rms*nm:.3f} 1/nm")
print(f"Phonon energy there = {1000*hbar*c_sound*q_rms/e:.2f} meV")
print("Mobility factors relative to the ideal law at L:")
print(f"  inelasticity estimate = {inelastic_ratio:.3f}")
print(f"  long-wavelength screening at {sheet_density/1e4:.1e} cm^-2 = {screen_ratio:.3f}")
print(f"  barrier of {barrier/e:.1f} eV = {soft_ratio:.3f}")
print(f"  gate field = {quartic/quartic_field:.4f}")
print(f"  nonparabolic mass at subband bottom, gap {gap/e:.1f} eV = {1/mass_rise**2:.3f}")
print(f"Barrier decay length = {decay/nm:.3f} nm; L+2/kappa = {L_soft/nm:.3f} nm")
print(f"Gate field = {gate_field/1e8:.3f} MV/cm; "
      f"drop across film = {1000*gate_field*L0:.1f} meV per electron")
print(f"Polar phonon energy = {1000*phonon_energy/e:.0f} meV; "
      f"dielectric constants = {eps_inf:.1f}, {eps_static:.1f}")
print(f"Roughness height = {rough_height/nm:.1f} nm; "
      f"correlation length = {rough_length/nm:.1f} nm")
print("Mobilities in cm2/Vs, combined by adding inverses; last column is all-subband/linear acoustic ratio")
print("L (nm)  acoustic   polar  roughness  combined  subband ratio")
for L in np.array([2, 3, 4, 6, 10]) * nm:
    parts = np.array([acoustic_mobility(L), polar_mobility(L),
                      roughness_mobility(L)]) * 1e4
    combined = 1 / np.sum(1 / parts)
    print(f"{L/nm:5.0f} {parts[0]:10.0f} {parts[1]:8.1f} {parts[2]:10.1f} "
          f"{combined:9.1f} {many_subband_ratio(L):12.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Thickness L = 3.0 nm; temperature = 300 K
Mass = 0.28 m_e; deformation potential = 7.0 eV
Density = 5.9 g/cm3; sound speed = 6.8 km/s
Thermal energy kT = 25.85 meV
Integral psi^4, quadrature = 0.50000 1/nm
Integral psi^4, Fourier route = 0.50000 1/nm
L times integral psi^4: sine 1.5000, parabola 1.4286
L times cross integral, subbands 1 and 2 = 1.0000
Acoustic scattering time = 0.482 ps
Acoustic mobility = 3025 cm2/Vs
Acoustic mobility per thickness = 1008 cm2/Vs per nm
Phonon sum / formula rate at 3 nm = 1.0058
Phonon sum / formula rate at 6 nm = 1.0030
Phonon sum / formula rate at 12 nm = 1.0024
Thickness exponent from phonon sums = 1.0025
Bulk acoustic mobility = 8201 cm2/Vs
All-subband mobility at 200 nm = 8171 cm2/Vs
Subband energy E1 = 0.149 eV; E2-E1 = 0.448 eV
Population ratio of subbands 2 and 1 = 3.0e-08
Thickness where E2-E1 = 5 kT: 5.58 nm
Rms out-of-plane wavevector = 1.209 1/nm
Phonon energy there = 5.41 meV
Mobility factors relative to the ideal law at L:
  inelasticity estimate = 1.010
  long-wavelength screening at 1.0e+12 cm^-2 = 1.573
  barrier of 2.5 eV = 1.161
  gate field = 0.9993
  nonparabolic mass at subband bottom, gap 4.8 eV = 0.886
Barrier decay length = 0.239 nm; L+2/kappa = 3.477 nm
Gate field = 0.181 MV/cm; drop across film = 54.3 meV per electron
Polar phonon energy = 44 meV; dielectric constants = 3.6, 10.0
Roughness height = 0.2 nm; correlation length = 2.0 nm
Mobilities in cm2/Vs, combined by adding inverses; last column is all-subband/linear acoustic ratio
L (nm)  acoustic   polar  roughness  combined  subband ratio
    2       2017    101.2       68.5      40.0        1.000
    3       3025    111.9      779.8      94.8        1.000
    4       4033    123.0     4381.4     116.2        1.000
    6       6050    146.4    49907.0     142.5        0.967
   10      10083    196.7  1069679.4     192.9        0.728
ALL CHECKS PASSED
```
